# Sternheimer antishielding by a closed p shell and its loss on freezing: test program

```python
"""Sternheimer antishielding of a closed 2p shell, and its loss on freezing.

Result under test: an external gradient V becomes (1-gamma)V at the nucleus.
For a noninteracting hydrogenic 2p^6 shell, gamma = -44/(5Z), made of
-268/(25Z) from p->p distortion and +48/(25Z) from p->f distortion.
For any nodeless p orbital u(r) in a local potential, the p->p part is
-(24/25)K, K = -2 integral A_g A_f/u^2, where A_g, A_f are running
integrals of (g-<g>)u^2, (f-<f>)u^2 with g=r^2 and f=1/r^3.
Na+ and NaCl are then treated by restricted Hartree-Fock, with chosen
orbitals frozen. Atomic units; V is the zz gradient; electron charge is -1.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh, qr
from scipy.special import eval_genlaguerre, lpmv, roots_laguerre
from pyscf import gto, scf


def hydrogenic_gamma(Z, channels, field):
    """Diagonalize the shell in a finite gradient, in a Laguerre basis."""
    x, weight = roots_laguerre(40)
    beta, size = 1.3 * Z, 14
    r = x / beta
    values, slopes = {}, {}
    for l in channels:
        p, dp = [], []
        for n in range(size):
            lag = eval_genlaguerre(n, 2*l + 2, x)
            dlag = -eval_genlaguerre(n-1, 2*l + 3, x) if n else 0*x
            poly = x**(l+1) * lag
            slope = (l+1) * x**l * lag + x**(l+1) * dlag - poly/2
            norm = np.sqrt(np.sum(weight * poly**2) / beta)
            p.append(poly / norm)
            dp.append(beta * slope / norm)
        values[l], slopes[l] = np.array(p), np.array(dp)
    c, wc = np.polynomial.legendre.leggauss(20)
    p2 = (3*c*c - 1) / 2

    def integral(a, b, function):
        return (a * (weight * function / beta)) @ b.T

    def electronic_gradient(V):
        total = 0.0
        for m, multiplicity in ((0, 1), (1, 2)):
            ang = {l: lpmv(m, l, c) for l in channels}
            ang = {l: a/np.sqrt(np.sum(wc*a*a)) for l, a in ang.items()}
            H, Q = [], []
            for l in channels:
                hrow, qrow = [], []
                for k in channels:
                    factor = np.sum(wc * ang[l] * p2 * ang[k])
                    h = -V/2*factor*integral(values[l], values[k], r**2)
                    if l == k:
                        h += integral(slopes[l], slopes[l], 0*r + 0.5)
                        h += integral(values[l], values[l],
                                      l*(l+1)/(2*r*r) - Z/r)
                    hrow.append(h)
                    qrow.append(factor*integral(values[l], values[k], r**-3))
                H.append(hrow)
                Q.append(qrow)
            state = eigh(np.block(H))[1][:, 0]
            total -= 4 * multiplicity * state @ np.block(Q) @ state
        return total

    return -(electronic_gradient(field)
             - electronic_gradient(-field)) / (2*field)


def radial_response(r, u, f, g):
    """Orbital-only formula for the p->p response integral."""
    density = u*u / trapezoid(u*u, r)
    af = cumulative_trapezoid((f - trapezoid(f*density, r))*density,
                              r, initial=0)
    ag = cumulative_trapezoid((g - trapezoid(g*density, r))*density,
                              r, initial=0)
    return -2 * trapezoid(af * ag / density, r)


def gradient_operator(mol):
    """Matrix of (3z^2-r^2)/r^5 about the origin, contact part removed."""
    n = mol.nao
    with mol.with_rinv_origin((0., 0., 0.)):
        t = (mol.intor('int1e_ipiprinv', 9)
             + mol.intor('int1e_iprinvip', 9)).reshape(3, 3, n, n)
    t = t + t.transpose(0, 1, 3, 2)
    return t[2, 2] - (t[0, 0] + t[1, 1] + t[2, 2]) / 3


def solve_scf(core, overlap, eri, n_active, frozen, density):
    """Closed-shell SCF with active orbitals orthogonal to frozen ones."""
    val, vec = eigh(overlap)
    half = (vec * np.sqrt(val)) @ vec.T
    free = (vec / np.sqrt(val)) @ vec.T
    if frozen.shape[1]:
        free = free @ qr(half @ frozen)[0][:, frozen.shape[1]:]
    dual = overlap @ free
    focks, errors = [], []
    for cycle in range(80):
        J, K = scf.hf.dot_eri_dm(eri, density, hermi=1)
        fock = free.T @ (core + J - K/2) @ free
        d = dual.T @ density @ dual
        error = fock @ d - d @ fock
        if cycle and np.max(abs(error)) < 1e-7:
            return density
        focks = (focks + [fock])[-8:]
        errors = (errors + [error.ravel()])[-8:]
        e = np.array(errors)
        norms = np.linalg.norm(e, axis=1)
        e = e / norms[:, None]
        mix = np.linalg.lstsq(e @ e.T, norms[-1]/norms, rcond=1e-13)[0]
        mix = mix / norms
        mix /= mix.sum()
        trial = sum(a*b for a, b in zip(mix, focks))
        orbitals = free @ eigh(trial)[1][:, :n_active]
        density = 2*(orbitals @ orbitals.T + frozen @ frozen.T)
    raise AssertionError("SCF did not converge")


def even_tempered(l, start, ratio, count):
    return [[l, [start * ratio**k, 1.0]] for k in range(count)]


class SodiumIon:
    """Free Na+ and its response with any chosen occupied orbitals frozen."""
    def __init__(self, basis):
        self.mol = gto.M(atom='Na 0 0 0', charge=1, basis={'Na': basis},
                         unit='Bohr', verbose=0)
        mf = scf.RHF(self.mol)
        mf.conv_tol = 1e-11
        mf.kernel()
        assert mf.converged
        self.occupied = mf.mo_coeff[:, :5]
        self.density = 2 * self.occupied @ self.occupied.T
        self.core = mf.get_hcore()
        self.overlap = mf.get_ovlp()
        self.eri = self.mol.intor('int2e', aosym='s8')
        self.operator = gradient_operator(self.mol)

    def electronic_gradient(self, perturbation, frozen=()):
        fixed = self.occupied[:, list(frozen)]
        dm = solve_scf(self.core + perturbation, self.overlap, self.eri,
                       5 - len(frozen), fixed, self.density)
        return -np.sum(dm * self.operator)

    def gamma(self, frozen=()):
        n, V = self.mol.nao, 0.01
        rr = self.mol.intor('int1e_rr').reshape(3, 3, n, n)
        quadrupole = rr[2, 2] - (rr[0, 0] + rr[1, 1])/2
        plus = self.electronic_gradient(-V/2*quadrupole, frozen)
        minus = self.electronic_gradient(V/2*quadrupole, frozen)
        return -(plus - minus)/(2*V)

    def gradient_from_charge(self, charge, distance):
        with self.mol.with_rinv_origin((0., 0., distance)):
            attraction = -charge * self.mol.intor('int1e_rinv')
        return 2*charge/distance**3 + self.electronic_gradient(attraction)


def sodium_chloride(ion, basis, distance, frozen_sets):
    """Gradient at Na for each choice of frozen free-ion orbitals."""
    chlorine = gto.M(atom=[['Cl', (0, 0, distance)]], charge=-1,
                     basis='aug-cc-pvdz', unit='Bohr', verbose=0)
    anion = scf.RHF(chlorine).run()
    assert anion.converged
    mol = gto.M(atom=[['Na', (0, 0, 0)], ['Cl', (0, 0, distance)]],
                basis={'Na': basis, 'Cl': 'aug-cc-pvdz'},
                unit='Bohr', verbose=0)
    n_na = ion.mol.nao
    guess = np.zeros((mol.nao, mol.nao))
    guess[:n_na, :n_na] = ion.density
    guess[n_na:, n_na:] = anion.make_rdm1()
    core, overlap = scf.hf.get_hcore(mol), mol.intor('int1e_ovlp')
    eri, operator = mol.intor('int2e', aosym='s8'), gradient_operator(mol)
    results = []
    for chosen in frozen_sets:
        fixed = np.zeros((mol.nao, len(chosen)))
        fixed[:n_na] = ion.occupied[:, list(chosen)]
        dm = solve_scf(core, overlap, eri, 14-len(chosen), fixed, guess)
        results.append(2*17/distance**3 - np.sum(dm * operator))
    return results, mol.nao


# Hydrogenic shell: finite-gradient diagonalization against closed forms.
Z = 7.0
g_radial = hydrogenic_gamma(Z, (1,), 0.01)
g_total = hydrogenic_gamma(Z, (1, 3), 0.01)
assert abs(g_radial / (-268/(25*Z)) - 1) < 1e-4
assert abs(g_total / (-44/(5*Z)) - 1) < 1e-4
assert abs((g_total-g_radial) / (48/(25*Z)) - 1) < 1e-3
grid = np.linspace(1e-5, 5.0, 20001)
K_h = radial_response(grid, grid**2*np.exp(-Z*grid/2), grid**-3, grid**2)
assert abs(K_h / (67/(6*Z)) - 1) < 1e-3

# Gradient integrals: one p Gaussian against radial quadrature.
probe = gto.M(atom='H 0 0 0', basis={'H': [[1, [1.3, 1.0]]]}, spin=1,
              unit='Bohr', verbose=0)
inverse_cube = (quad(lambda q: q*np.exp(-2.6*q*q), 0, 10)[0]
                / quad(lambda q: q**4*np.exp(-2.6*q*q), 0, 10)[0])
assert abs(gradient_operator(probe)[2, 2]/(0.8*inverse_cube) - 1) < 1e-6

# Free Na+: all shells, selected shells, and radial distortion alone.
sp_basis = even_tempered(0, 0.04, 2.9, 13) + even_tempered(1, 0.06, 2.7, 10)
na_basis = (sp_basis + even_tempered(2, 0.8, 3.9, 3)
            + even_tempered(3, 1.0, 4.5, 2))
ion = SodiumIon(na_basis)
gamma_all = ion.gamma()
gamma_2p_free = ion.gamma((0, 1))
gamma_2p_frozen = ion.gamma((2, 3, 4))
gamma_sp = SodiumIon(sp_basis).gamma()
large_basis = (even_tempered(0, 0.04, 2.4, 15)
               + even_tempered(1, 0.05, 2.1, 14)
               + even_tempered(2, 0.3, 2.8, 5)
               + even_tempered(3, 0.5, 2.8, 4))
large_ion = SodiumIon(large_basis)
gamma_large = large_ion.gamma()
assert gamma_sp < gamma_all < 0 < gamma_2p_frozen
# Five per cent allows for the few d and f functions of the smaller basis.
assert abs(gamma_all/gamma_large - 1) < 0.05

# Orbital-only response of the actual Hartree-Fock 2p orbital.
points = np.column_stack((0*grid, 0*grid, grid))
psi = ion.mol.eval_gto('GTOval_sph', points) @ ion.occupied[:, 2:]
u2p = grid*np.sqrt(4*np.pi/3*np.sum(psi**2, axis=1))
norm2p = trapezoid(u2p**2, grid)
assert abs(norm2p - 1) < 1e-3
mean_r2 = trapezoid(u2p**2*grid**2, grid)/norm2p
mean_r3 = trapezoid(u2p**2/grid**3, grid)/norm2p
Z_inner, Z_outer = (24*mean_r3)**(1/3), np.sqrt(30/mean_r2)
K_2p = radial_response(grid, u2p, grid**-3, grid**2)
K_size = radial_response(grid, u2p, grid**2, grid**2)
gamma_local = -24/25*K_2p
assert K_2p > 0 > K_size
assert abs(gamma_local) > 268/(25*min(Z_inner, Z_outer))
# A local potential omits coupled exchange, so only rough agreement is due.
assert 0.6 < gamma_local/gamma_sp < 1.5

# Point charges: the part odd in charge must reproduce linear response.
R, R_far = 4.5, 10.0
v_plus = ion.gradient_from_charge(1, R)
v_minus = ion.gradient_from_charge(-1, R)
odd_factor = (v_plus-v_minus)/(4/R**3)
even_part = (v_plus+v_minus)/2
assert abs(odd_factor/(1-gamma_all) - 1) < 0.03
far_factor = ion.gradient_from_charge(-1, R_far)/(-2/R_far**3)

# NaCl: relaxed, fully frozen Na core, and only 1s2s frozen.
(v_relaxed, v_frozen, v_2p_free), n_functions = sodium_chloride(
    ion, na_basis, R, ((), (0, 1, 2, 3, 4), (0, 1)))
(far_relaxed, far_frozen), _ = sodium_chloride(
    ion, na_basis, R_far, ((), (0, 1, 2, 3, 4)))
assert 0 < v_frozen/v_relaxed < 0.75
assert abs(v_2p_free-v_relaxed) < 0.3*abs(v_frozen-v_relaxed)
# Residual overlap and anion polarization remain at the larger distance.
assert abs((far_relaxed/far_frozen)/far_factor - 1) < 0.20

au = physical_constants['atomic unit of electric field gradient'][0]
print(f"Hydrogenic shell, nuclear charge Z: {Z:.1f}")
print(f"  gamma, p->p, by diagonalization: {g_radial:.5f}")
print(f"  gamma, p->f, by diagonalization: {g_total-g_radial:.5f}")
print(f"  gamma, total, by diagonalization: {g_total:.5f}")
print(f"  K from orbital formula: {K_h:.5f} a.u.")
print(f"  K from closed form 67/(6Z): {67/(6*Z):.5f} a.u.")
print("Free Na+, restricted Hartree-Fock")
print(f"  basis functions, working / large: {ion.mol.nao} / "
      f"{large_ion.mol.nao}")
print(f"  2p mean r^2: {mean_r2:.4f} bohr^2")
print(f"  2p mean 1/r^3: {mean_r3:.3f} bohr^-3")
print(f"  hydrogenic Z matching 1/r^3: {Z_inner:.3f}")
print(f"  hydrogenic Z matching r^2: {Z_outer:.3f}")
print(f"  hydrogenic p->p gamma at inner Z: {-268/(25*Z_inner):.3f}")
print(f"  hydrogenic p->p gamma at outer Z: {-268/(25*Z_outer):.3f}")
print(f"  K from actual 2p orbital: {K_2p:.3f} a.u.")
print(f"  same response integral for r^2: {K_size:.3f} a.u.")
print(f"  p->p gamma from actual 2p orbital: {gamma_local:.3f}")
print(f"  coupled gamma, s and p functions only: {gamma_sp:.3f}")
print(f"  coupled gamma, all shells free: {gamma_all:.3f}")
print(f"  coupled gamma, large basis: {gamma_large:.3f}")
print(f"  coupled gamma, only 2p free: {gamma_2p_free:.3f}")
print(f"  coupled gamma, only 2p frozen: {gamma_2p_frozen:.3f}")
print(f"  total factor 1-gamma, all free: {1-gamma_all:.3f}")
print(f"  total factor 1-gamma, 2p frozen: {1-gamma_2p_frozen:.3f}")
ion_loss = 100*(1-(1-gamma_2p_frozen)/(1-gamma_all))
print(f"  gradient lost by freezing 2p: {ion_loss:.1f} %")
print(f"Na+ with a point charge at {R:.1f} bohr")
print(f"  bare gradient of charge -1: {-2/R**3:.5f} a.u.")
print(f"  total gradient, charge -1: {v_minus:.5f} a.u.")
print(f"  total gradient, charge +1: {v_plus:.5f} a.u.")
print(f"  linear factor from odd part: {odd_factor:.3f}")
print(f"  part even in charge: {even_part:.5f} a.u.")
print(f"NaCl at {R:.1f} bohr, {n_functions} basis functions")
print(f"  gradient at Na, relaxed: {v_relaxed:.5f} a.u.")
print(f"  gradient at Na, 1s2s2p frozen: {v_frozen:.5f} a.u.")
print(f"  gradient at Na, only 1s2s frozen: {v_2p_free:.5f} a.u.")
print(f"  relaxed / frozen: {v_relaxed/v_frozen:.3f}")
print(f"  lost by freezing the core: {100*(1-v_frozen/v_relaxed):.1f} %")
recovered = 100*(v_2p_free-v_frozen)/(v_relaxed-v_frozen)
print(f"  missing part recovered by freeing 2p: {recovered:.1f} %")
print(f"  relaxed gradient converted: {v_relaxed*au:.3e} V/m^2")
print(f"  frozen gradient converted: {v_frozen*au:.3e} V/m^2")
print(f"NaCl at {R_far:.1f} bohr")
print(f"  gradient at Na, relaxed: {far_relaxed:.6f} a.u.")
print(f"  gradient at Na, 1s2s2p frozen: {far_frozen:.6f} a.u.")
print(f"  relaxed / frozen: {far_relaxed/far_frozen:.3f}")
print(f"  free-ion factor for charge -1: {far_factor:.3f}")
print("PASS")
```

Output:

```
Hydrogenic shell, nuclear charge Z: 7.0
  gamma, p->p, by diagonalization: -1.53143
  gamma, p->f, by diagonalization: 0.27428
  gamma, total, by diagonalization: -1.25715
  K from orbital formula: 1.59524 a.u.
  K from closed form 67/(6Z): 1.59524 a.u.
Free Na+, restricted Hartree-Fock
  basis functions, working / large: 72 / 110
  2p mean r^2: 0.8160 bohr^2
  2p mean 1/r^3: 17.024 bohr^-3
  hydrogenic Z matching 1/r^3: 7.420
  hydrogenic Z matching r^2: 6.063
  hydrogenic p->p gamma at inner Z: -1.445
  hydrogenic p->p gamma at outer Z: -1.768
  K from actual 2p orbital: 5.463 a.u.
  same response integral for r^2: -0.552 a.u.
  p->p gamma from actual 2p orbital: -5.244
  coupled gamma, s and p functions only: -5.591
  coupled gamma, all shells free: -5.162
  coupled gamma, large basis: -5.122
  coupled gamma, only 2p free: -5.301
  coupled gamma, only 2p frozen: 0.245
  total factor 1-gamma, all free: 6.162
  total factor 1-gamma, 2p frozen: 0.755
  gradient lost by freezing 2p: 87.7 %
Na+ with a point charge at 4.5 bohr
  bare gradient of charge -1: -0.02195 a.u.
  total gradient, charge -1: -0.12472 a.u.
  total gradient, charge +1: 0.14643 a.u.
  linear factor from odd part: 6.177
  part even in charge: 0.01085 a.u.
NaCl at 4.5 bohr, 99 basis functions
  gradient at Na, relaxed: -0.24093 a.u.
  gradient at Na, 1s2s2p frozen: -0.16462 a.u.
  gradient at Na, only 1s2s frozen: -0.24235 a.u.
  relaxed / frozen: 1.464
  lost by freezing the core: 31.7 %
  missing part recovered by freeing 2p: 101.9 %
  relaxed gradient converted: -2.341e+21 V/m^2
  frozen gradient converted: -1.600e+21 V/m^2
NaCl at 10.0 bohr
  gradient at Na, relaxed: -0.013781 a.u.
  gradient at Na, 1s2s2p frozen: -0.002710 a.u.
  relaxed / frozen: 5.086
  free-ion factor for charge -1: 5.972
PASS
```
